# Jamming of Randomly Adsorbed Disks by Tracking the Available Area: test program

```python
"""Random sequential adsorption (RSA) of equal disks with tracked available area.

Result under test: drawing trials only from cells that may still hold a disk
centre, with a clock that counts the skipped attempts, reproduces plain RSA,
ends in a truly jammed state, and gives a jammed coverage of about 0.547.
Symbols: disk diameter = 1 (simulation unit of length), DISK = disk area,
box = side of the periodic square, tau = attempts * DISK / box**2,
theta = covered area fraction.  The late approach to jamming is tau**(-1/2).
For random point sites of density rho, tau_s = rho * DISK and
theta_site(tau) = theta(tau_s * (1 - exp(-tau / tau_s))).
"""
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree

DISK = np.pi / 4
QUARTERS = np.array([[0, 0], [0, 1], [1, 0], [1, 1]], dtype=float)


def cells_covered(tree, centres, corners, side, box):
    """True for each cell that lies wholly inside one exclusion circle."""
    middle = corners + side / 2
    dist, index = tree.query(middle, k=5, distance_upper_bound=1.0)
    found = np.isfinite(dist)
    index = np.where(found, index, 0)
    gap = np.abs(centres[index] - middle[:, None, :])
    gap = np.minimum(gap, box - gap)
    farthest_sq = ((gap + side / 2) ** 2).sum(axis=-1)
    return ((farthest_sq < 1.0) & found).any(axis=1)


def first_come(points, box):
    """Resolve overlaps inside a batch in order of arrival."""
    alive = np.ones(len(points), dtype=bool)
    if len(points) < 2:
        return alive
    pairs = cKDTree(points, boxsize=box).query_pairs(1.0, output_type='ndarray')
    pairs = pairs[np.argsort(pairs[:, 0], kind='stable')]
    state = alive.tolist()
    for early, late in pairs.tolist():
        if state[early]:
            state[late] = False
    return np.array(state, dtype=bool)


def tracked_rsa(box, rng):
    """Run to jamming; return centres, arrival times, work counts and a log."""
    side = 0.5
    per_edge = int(round(box / side))
    grid = np.meshgrid(np.arange(per_edge), np.arange(per_edge))
    corners = np.stack(grid, axis=-1).reshape(-1, 2) * side
    centres, times = np.empty((0, 2)), np.empty(0)
    tree, clock, trials, checks, log = None, 0.0, 0, 0, []
    while len(corners):
        batch = min(len(corners), int(2 * box * box))
        area = len(corners) * side ** 2
        chosen = corners[rng.integers(len(corners), size=batch)]
        points = np.mod(chosen + side * rng.random((batch, 2)), box)
        stamps = clock + np.cumsum(rng.exponential(DISK / area, batch))
        clock = stamps[-1]
        if tree is not None:
            near = tree.query(points, distance_upper_bound=1.0)[0]
            points, stamps = points[near >= 1.0], stamps[near >= 1.0]
        keep = first_come(points, box)
        accepted = int(keep.sum())
        centres = np.vstack([centres, points[keep]])
        times = np.concatenate([times, stamps[keep]])
        trials += batch
        log.append((side, len(corners), area / box ** 2, batch, accepted, clock))
        tree = cKDTree(centres, boxsize=box)
        checks += len(corners)
        corners = corners[~cells_covered(tree, centres, corners, side, box)]
        if len(corners) and accepted < 0.1 * batch:
            side /= 2
            corners = (corners[:, None, :] + side * QUARTERS).reshape(-1, 2)
            checks += len(corners)
            corners = corners[~cells_covered(tree, centres, corners, side, box)]
    return centres, times, trials, checks, log


def open_crossings(centres, box):
    """Count crossings of exclusion circles that no third circle covers."""
    tree = cKDTree(centres, boxsize=box)
    pairs = tree.query_pairs(2.0, output_type='ndarray')
    link = centres[pairs[:, 1]] - centres[pairs[:, 0]]
    link -= box * np.round(link / box)
    length = np.sqrt((link ** 2).sum(axis=1))
    height = np.sqrt(np.maximum(0.0, 1 - length ** 2 / 4)) / length
    normal = np.stack([-link[:, 1], link[:, 0]], axis=1) * height[:, None]
    middle = centres[pairs[:, 0]] + link / 2
    crossings = np.mod(np.vstack([middle + normal, middle - normal]), box)
    return int((tree.query(crossings)[0] > 1 - 1e-9).sum())


def plain_rsa(box, marks, rng):
    """Plain attempts over the whole square; coverage at the given times."""
    ends = [int(round(mark * box * box / DISK)) for mark in marks]
    centres, count, result = np.empty((int(2 * box * box), 2)), 0, []
    for number, point in enumerate(rng.random((ends[-1], 2)) * box, start=1):
        gap = np.abs(centres[:count] - point)
        gap = np.minimum(gap, box - gap)
        if not (np.einsum('ij,ij->i', gap, gap) < 1.0).any():
            centres[count] = point
            count += 1
        if number in ends:
            result.append(count * DISK / box ** 2)
    return result


def site_rsa(box, density, tau_pulse, rng):
    """Attempts on random point sites; coverage after a pulse and at the end."""
    number = rng.poisson(density * box * box)
    sites = rng.random((number, 2)) * box
    tree = cKDTree(sites, boxsize=box)
    blocked = np.zeros(number, dtype=bool)
    pulse_attempts = rng.poisson(tau_pulse * box * box / DISK)
    attempt, placed, left, at_pulse = 0, 0, number, None
    while left:
        if attempt == pulse_attempts:
            at_pulse = placed
        site = int(rng.integers(number))
        attempt += 1
        if not blocked[site]:
            blocked[tree.query_ball_point(sites[site], 1.0)] = True
            placed += 1
            left = number - int(blocked.sum())
    at_pulse = placed if at_pulse is None else at_pulse
    return at_pulse * DISK / box ** 2, placed * DISK / box ** 2


rng = np.random.default_rng(20417)

# Tracked runs to jamming, each certified by geometry alone
BOX, RUNS = 80.0, 10
runs = [tracked_rsa(BOX, rng) for _ in range(RUNS)]
for centres, *_ in runs:
    spacing = cKDTree(centres, boxsize=BOX).query(centres, k=2)[0][:, 1]
    assert spacing.min() >= 1 - 1e-12
    assert open_crossings(centres, BOX) == 0
assert open_crossings(runs[0][0][1:], BOX) > 0   # one disk removed: a hole

jammed = np.array([len(run[0]) * DISK / BOX ** 2 for run in runs])
theta_jam = jammed.mean()
theta_err = jammed.std(ddof=1) / np.sqrt(RUNS)
assert abs(theta_jam - 0.547) < 0.003            # about six standard errors
all_times = np.sort(np.concatenate([run[1] for run in runs]))


def theta_at(tau):
    """Run-averaged coverage of the tracked method at time tau."""
    return np.searchsorted(all_times, tau, side='right') * DISK / (RUNS * BOX ** 2)


# Plain method as the independent reference for coverage and clock
marks = [1.0, 5.0, 20.0]
plain = np.mean([plain_rsa(30.0, marks, rng) for _ in range(6)], axis=0)
tracked = np.array([theta_at(mark) for mark in marks])
assert np.all(np.abs(plain - tracked) < 0.012)   # sampling noise of small boxes
plain_limit = 2 * plain[2] - plain[1]            # removes a tau**(-1/2) tail
assert abs(plain_limit - theta_jam) < 0.025      # noise and next-order tail

# Late-time exponent, from disks still missing at two times
missing = [int((all_times > tau).sum()) for tau in (1e2, 1e4)]
exponent = np.log(missing[1] / missing[0]) / np.log(1e2)
assert abs(exponent + 0.5) < 0.08                # counting noise of the tail

# Plain attempts up to the last adsorbed disk, tracked work of the whole run
plain_work = np.median([run[1].max() * BOX ** 2 / DISK for run in runs])
trial_work = np.median([run[2] for run in runs])
check_work = np.median([run[3] for run in runs])
gain = plain_work / (trial_work + check_work)
assert gain > 1e3

# SiO2 deposition example, illustrative parameters; the footprint is small
# for an adsorbate that keeps a diethylamino ligand
width, temperature, pressure_torr = 0.50, 500.0, 0.1     # nm, K, Torr
sticking, pulse, site_density = 1e-4, 1.0, 4.0           # -, s, 1/nm2
film_density, hop_barrier, leave_barrier, attempt_rate = 2.2, 1.5, 1.8, 1e13
molar_mass = 28.085 + 8 * 12.011 + 22 * 1.008 + 2 * 14.007
mass = molar_mass * 1e-3 / const.N_A
flux = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * mass * const.k * temperature) * 1e-18    # 1/(nm2 s)
footprint = DISK * width ** 2
tau_rate = sticking * flux * footprint
tau_pulse = tau_rate * pulse
si_density = film_density / (28.085 + 2 * 15.999) * const.N_A * 1e-21
tau_99 = all_times[int(np.ceil(0.99 * len(all_times))) - 1]
time_99 = tau_99 / tau_rate
density_jam = theta_jam / footprint

# Discrete sites: direct simulation against the mapped continuum curve
tau_sites = site_density * footprint
site_pulse = theta_at(tau_sites * (1 - np.exp(-tau_pulse / tau_sites)))
site_end = theta_at(tau_sites)
direct = np.mean([site_rsa(40.0, site_density * width ** 2, tau_pulse, rng)
                  for _ in range(10)], axis=0)
assert abs(direct[0] - site_pulse) < 0.01
assert abs(direct[1] - site_end) < 0.01

thermal = const.k * temperature / const.e
hop_rate = attempt_rate * np.exp(-hop_barrier / thermal)
leave_rate = attempt_rate * np.exp(-leave_barrier / thermal)
ceiling = np.pi / (2 * np.sqrt(3))

print(f"box side {BOX:.0f} diameters, runs {RUNS}")
print("trace of run 1: side/diameter, cells, area fraction, trials, accepted, tau")
for side, cells, fraction, batch, accepted, clock in runs[0][4][:10]:
    print(f"  {side:.6f} {cells:6d} {fraction:.3e} {batch:6d} {accepted:5d} {clock:.3e}")
print(f"rounds in run 1: {len(runs[0][4])}, disks in run 1: {len(runs[0][0])}")
print(f"jammed coverage: {theta_jam:.4f} +- {theta_err:.4f} (standard error)")
for mark, a, b in zip(marks, plain, tracked):
    print(f"coverage at tau = {mark:.0f}: plain {a:.4f}, tracked {b:.4f}")
print(f"plain method extrapolated to jamming: {plain_limit:.3f}")
print(f"disks missing at tau = 1e2 and 1e4, all runs: {missing[0]}, {missing[1]}")
print(f"late-time exponent: {exponent:.3f}")
print(f"median plain attempts to last disk: {plain_work:.1e}")
print(f"median tracked trials: {trial_work:.2e}, cell checks: {check_work:.2e}")
print(f"plain attempts per tracked operation: {gain:.1e}")
print(f"inputs: footprint diameter {width:.2f} nm, {temperature:.0f} K, {pressure_torr} Torr")
print(f"inputs: sticking {sticking:.0e}, pulse {pulse:.1f} s, film {film_density} g/cm3")
print(f"precursor molar mass: {molar_mass:.2f} g/mol")
print(f"impingement flux: {flux:.3e} per nm2 per s")
print(f"footprint area: {footprint:.4f} nm2, tau per second: {tau_rate:.3f} 1/s")
print(f"adsorbate density at jamming: {density_jam:.2f} per nm2")
print(f"Si density of film: {si_density:.2f} per nm3")
print(f"growth per cycle at jamming: {density_jam / si_density:.4f} nm")
print(f"coverage after pulse, continuum: {theta_at(tau_pulse):.4f}")
print(f"growth after pulse, continuum: {theta_at(tau_pulse) / footprint / si_density:.4f} nm")
print(f"99 % of jamming: tau {tau_99:.0f}, time {time_99:.0f} s")
print(f"hydroxyl sites: {site_density:.1f} per nm2, tau_s = {tau_sites:.4f}")
print(f"site coverage after pulse: formula {site_pulse:.4f}, direct {direct[0]:.4f}")
print(f"site coverage at saturation: formula {site_end:.4f}, direct {direct[1]:.4f}")
print(f"growth per cycle at site saturation: {site_end / footprint / si_density:.4f} nm")
print(f"site saturation relative to jamming: {site_end / theta_jam:.3f}")
print(f"barriers: hop {hop_barrier} eV, desorption {leave_barrier} eV; prefactor {attempt_rate:.0e} 1/s")
print(f"hops per adsorbate: in pulse {hop_rate * pulse:.1e}, in 99 % time {hop_rate * time_99:.1e}")
print(f"desorbed per adsorbate: in pulse {leave_rate * pulse:.1e}, in 99 % time {leave_rate * time_99:.1e}")
print(f"close-packed coverage: {ceiling:.4f}, relative to jamming {ceiling / theta_jam:.3f}")
print(f"density at jamming, footprint 10 % wider: {density_jam / 1.1 ** 2:.2f} per nm2")
print("all good")
```

Output:

```
box side 80 diameters, runs 10
trace of run 1: side/diameter, cells, area fraction, trials, accepted, tau
  0.500000  25600 1.000e+00  12800  2995 1.580e+00
  0.500000   9647 3.768e-01   9647   627 4.752e+00
  0.250000   7792 7.609e-02   7792   372 1.758e+01
  0.125000   4622 1.128e-02   4622   230 6.821e+01
  0.062500   2275 1.389e-03   2275   109 2.760e+02
  0.031250   1073 1.637e-04   1073    60 1.080e+03
  0.015625    623 2.377e-05    623    26 4.479e+03
  0.007812    369 3.519e-06    369    24 1.654e+04
  0.003906    122 2.909e-07    122     9 6.709e+04
  0.001953     37 2.205e-08     37     3 2.577e+05
rounds in run 1: 13, disks in run 1: 4459
jammed coverage: 0.5469 +- 0.0005 (standard error)
coverage at tau = 1: plain 0.3248, tracked 0.3262
coverage at tau = 5: plain 0.4440, tracked 0.4465
coverage at tau = 20: plain 0.4928, tracked 0.4943
plain method extrapolated to jamming: 0.541
disks missing at tau = 1e2 and 1e4, all runs: 2008, 222
late-time exponent: -0.478
median plain attempts to last disk: 9.4e+10
median tracked trials: 3.92e+04, cell checks: 1.12e+05
plain attempts per tracked operation: 6.2e+05
inputs: footprint diameter 0.50 nm, 500 K, 0.1 Torr
inputs: sticking 1e-04, pulse 1.0 s, film 2.2 g/cm3
precursor molar mass: 174.36 g/mol
impingement flux: 1.190e+05 per nm2 per s
footprint area: 0.1963 nm2, tau per second: 2.336 1/s
adsorbate density at jamming: 2.79 per nm2
Si density of film: 22.05 per nm3
growth per cycle at jamming: 0.1263 nm
coverage after pulse, continuum: 0.4003
growth after pulse, continuum: 0.0925 nm
99 % of jamming: tau 2199, time 941 s
hydroxyl sites: 4.0 per nm2, tau_s = 0.7854
site coverage after pulse: formula 0.2936, direct 0.2926
site coverage at saturation: formula 0.2993, direct 0.2995
growth per cycle at site saturation: 0.0691 nm
site saturation relative to jamming: 0.547
barriers: hop 1.5 eV, desorption 1.8 eV; prefactor 1e+13 1/s
hops per adsorbate: in pulse 7.6e-03, in 99 % time 7.2e+00
desorbed per adsorbate: in pulse 7.2e-06, in 99 % time 6.8e-03
close-packed coverage: 0.9069, relative to jamming 1.658
density at jamming, footprint 10 % wider: 2.30 per nm2
all good
```
